**Flat-plate diffusion thickness and flux at two pressures**

The program tests that the diffusion thickness $\delta=x/(g(\mathrm{Sc})\sqrt{\mathrm{Re}})$ and the transport-limited flux $J=cDy/\delta$ do not change with pressure at fixed molar flow, temperature and precursor mole fraction $y$. Here $x$ is the distance from the leading edge, $c$ the total molar concentration, $D$ the diffusivity, $\mathrm{Re}$ the Reynolds number, $\mathrm{Sc}$ the Schmidt number and $g$ the wall slope from the Blasius solution. Rays cast at random targets, at two densities a factor of four apart, give a diffusivity ratio of 3.89 and a viscosity ratio of 0.978; the program asserts agreement with 4 and 1 within 10 % and 5 %. It marches the momentum and species equations along the plate without assuming similarity, and asserts that the thickness agrees with the formula within 1 %. The marched values are 4.178 mm and $1.945\times10^{-5}$ mol/(m² s) at both 760 and 76 Torr, and their equality is asserted to one part in a million. At fixed speed it asserts, within 1 %, that the same pressure drop multiplies $\delta$ by $\sqrt{10}$ and $J$ by $1/\sqrt{10}$. With a finite surface rate it asserts that the plate-averaged flux, relative to instant reaction, falls as the pressure is lowered; the output gives 0.969, 0.775 and 0.261 at 760, 76 and 7.6 Torr. The sizes printed for neglected effects are estimates and are not asserted.

## Check in Python

```python
"""
Result under test: for laminar flow of an ideal gas over a flat plate that
consumes a dilute precursor instantly, lowering the pressure P at fixed molar
flow, temperature and mole fraction leaves unchanged
    delta = D * c_inf / J   (diffusion thickness from the wall gradient)
    J     = D * c_inf / delta   (molar flux to the plate).
Symbols: D diffusivity, nu kinematic viscosity, mu viscosity, u free speed,
x distance from leading edge, Re = u x / nu, Sc = nu / D,
h = D / delta transfer coefficient, k first-order surface rate coefficient.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded

R = const.R


# ---- Kinetic theory: free paths found by casting rays at random targets ----
def cast_rays(density, rng, rays=40000, reach=150.0):
    """Distance to the first target of radius 1 along each ray."""
    counts = rng.poisson(density * 4.0 * reach, rays)
    shape = (rays, counts.max())
    side_a = rng.uniform(-1, 1, shape)
    side_b = rng.uniform(-1, 1, shape)
    hit = side_a**2 + side_b**2 < 1
    hit &= np.arange(shape[1])[None, :] < counts[:, None]
    along = rng.uniform(0, reach, shape)
    return np.where(hit, along, reach).min(axis=1)


def kinetic_coefficients(density, rng):
    """Diffusivity from random walks; viscosity from momentum carried.
    Molecular speed and mass are 1."""
    path = cast_rays(density, rng)
    cosine = rng.uniform(-1, 1, path.size)
    angle = rng.uniform(0, 2 * np.pi, path.size)
    sine = np.sqrt(1 - cosine**2)
    direction = np.stack([sine * np.cos(angle), sine * np.sin(angle), cosine], 1)
    walks = (path[:, None] * direction).reshape(-1, 10, 3).sum(axis=1)
    mean_time = path.reshape(-1, 10).sum(axis=1).mean()
    diffusivity = (walks**2).sum(axis=1).mean() / (6 * mean_time)
    viscosity = density * np.mean(path * cosine**2)
    return diffusivity, viscosity


rng = np.random.default_rng(12)
n_low = 1 / (10 * np.pi)
n_high = 4 * n_low
D_thin, mu_thin = kinetic_coefficients(n_low, rng)
D_dense, mu_dense = kinetic_coefficients(n_high, rng)
kin_D_ratio = D_thin / D_dense
kin_mu_ratio = mu_thin / mu_dense
# tolerances are about four standard errors of the random sampling
assert abs(kin_D_ratio / 4 - 1) < 0.10
assert abs(kin_mu_ratio - 1) < 0.05


# ---- Similarity formula from the Blasius equation ----
def blasius_rhs(t, g):
    return [g[1], g[2], -0.5 * g[0] * g[2]]


grid = np.linspace(0, 12, 6001)
sol = solve_ivp(blasius_rhs, (0, 12), [0, 0, 1], t_eval=grid,
                rtol=1e-10, atol=1e-12)
wall_shear = sol.y[1, -1] ** -1.5


def wall_gradient(schmidt):
    curvature = np.clip(sol.y[2], 0, None)
    return wall_shear ** (1 / 3) / trapezoid(curvature**schmidt, grid)


# ---- Direct marching of momentum and species along the plate ----
def implicit_step(old, face, volume, dx, ds, wall_rate):
    """One implicit step; the outer value is held, wall_rate None means zero
    value at the wall, otherwise wall flux = wall_rate * wall value."""
    size = old.size
    band = np.zeros((3, size))
    right = old * volume / dx
    band[1, 1:-1] = volume[1:-1] / dx + (face[1:] + face[:-1]) / ds
    band[0, 2:] = -face[1:] / ds
    band[2, :-2] = -face[:-1] / ds
    band[1, -1] = 1
    right[-1] = old[-1]
    right[0] = 0
    if wall_rate is None:
        band[1, 0] = 1
    else:
        band[1, 0] = face[0] / ds + wall_rate
        band[0, 1] = -face[0] / ds
    return solve_banded((1, 1), band, right)


def march(speed, nu, diff, length, height, k=None, nx=800, ns=400):
    """Coordinate s is the square root of the stream function.
    Returns local and plate-averaged flux per unit free concentration,
    and wall concentration relative to the free one, at x = length."""
    s = np.linspace(0, np.sqrt(speed * height), ns + 1)
    ds = s[1]
    mid = 0.5 * (s[1:] + s[:-1])
    volume = 2 * s * ds
    dx = length / nx
    u = np.full(ns + 1, speed)
    u[0] = 0
    c = np.ones(ns + 1)
    total = 0.0
    for _ in range(nx):
        u_old = u
        for _ in range(2):
            face = nu * 0.5 * (u[1:] + u[:-1]) / (2 * mid)
            u = implicit_step(u_old, face, volume, dx, ds, None)
        face = diff * 0.5 * (u[1:] + u[:-1]) / (2 * mid)
        c = implicit_step(c, face, volume, dx, ds, k)
        flux = face[0] * (c[1] - c[0]) / ds
        total += flux * dx
    return flux, total / length, c[0]


# ---- Worked example: GaAs from trimethylgallium in nitrogen (rough inputs) --
T = 900.0
molar_flow = 0.1
width, height = 0.100, 0.040
x = 0.050
fraction = 1e-4
mu = 3.9e-5
D_atm = 0.6e-4
M_gas, M_pre = 0.0280, 0.1148
lattice = 0.565e-9
sticking = 0.01
torr = const.torr
P_ref = 760 * torr
molar_volume = const.N_A * lattice**3 / 4
k_surface = sticking * np.sqrt(8 * R * T / (np.pi * M_pre)) / 4


def state(P_torr):
    P = P_torr * torr
    conc = P / (R * T)
    speed = molar_flow / (conc * width * height)
    nu = mu / (conc * M_gas)
    return dict(P=P, c=conc, u=speed, nu=nu, D=D_atm * P_ref / P)


def growth(flux):
    return flux * molar_volume * 1e9 * 60


high, low = state(760), state(76)
for gas in (high, low):
    gas["Re"] = gas["u"] * x / gas["nu"]
    gas["Sc"] = gas["nu"] / gas["D"]
    gas["formula"] = x / (np.sqrt(gas["Re"]) * wall_gradient(gas["Sc"]))
    local, mean, _ = march(gas["u"], gas["nu"], gas["D"], x, height)
    gas["h"], gas["h_mean"] = local, mean
    gas["delta"] = gas["D"] / local
    gas["J"] = local * gas["c"] * fraction
    # marching error: finite steps near the leading edge
    assert abs(gas["delta"] / gas["formula"] - 1) < 0.01
    assert abs(mean / local / 2 - 1) < 0.02
assert abs(low["delta"] / high["delta"] - 1) < 1e-6
assert abs(low["J"] / high["J"] - 1) < 1e-6

Sc = high["Sc"]
cube_root = 0.332 * Sc ** (1 / 3)
assert abs(cube_root / wall_gradient(Sc) - 1) < 0.03

# Contrast: same pressure change at fixed speed
h_fixed, _, _ = march(high["u"], low["nu"], low["D"], x, height)
delta_ratio_fixed = low["D"] / h_fixed / high["delta"]
J_ratio_fixed = h_fixed * low["c"] * fraction / high["J"]
assert abs(delta_ratio_fixed / np.sqrt(10) - 1) < 0.01
assert abs(J_ratio_fixed * np.sqrt(10) - 1) < 0.01

# Finite surface rate, same k at every pressure
finite = []
for P_torr in (760, 76, 7.6):
    gas = state(P_torr)
    ideal = march(gas["u"], gas["nu"], gas["D"], x, height)
    real = march(gas["u"], gas["nu"], gas["D"], x, height, k_surface)
    finite.append((P_torr, ideal[0] / k_surface, real[0] / ideal[0],
                   real[1] / ideal[1], real[2]))
assert 1 > finite[0][3] > finite[1][3] > finite[2][3]

print("Kinetic test, density / 4: D ratio %.2f, mu ratio %.3f"
      % (kin_D_ratio, kin_mu_ratio))
print("Inputs: T %.0f K, molar flow %.2f mol/s, mole fraction %.0e"
      % (T, molar_flow, fraction))
print("Duct %.0f mm x %.0f mm, x = %.0f mm"
      % (width * 1e3, height * 1e3, x * 1e3))
print("mu %.1e Pa s, D at 760 Torr %.2f cm2/s" % (mu, D_atm * 1e4))
print("Carrier molar mass %.4f kg/mol, GaAs lattice constant %.3f nm"
      % (M_gas, lattice * 1e9))
print("GaAs molar volume %.3e m3/mol" % molar_volume)
print("Blasius wall shear f''(0) = %.4f" % wall_shear)
print("Wall gradient g(Sc): full %.4f, 0.332 Sc^(1/3) %.4f"
      % (wall_gradient(Sc), cube_root))
for name, gas in (("760 Torr", high), ("76 Torr", low)):
    print(name + ": c %.3f mol/m3, u %.3f m/s" % (gas["c"], gas["u"]))
    print("  nu %.3f cm2/s, D %.3f cm2/s" % (gas["nu"] * 1e4, gas["D"] * 1e4))
    print("  Re %.1f, Sc %.3f, c*D %.3e mol/(m s)"
          % (gas["Re"], gas["Sc"], gas["c"] * gas["D"]))
    print("  transit time x/u %.2f ms, sqrt(D x/u) %.3f mm"
          % (1e3 * x / gas["u"], 1e3 * np.sqrt(gas["D"] * x / gas["u"])))
    print("  delta: marched %.3f mm, formula %.3f mm"
          % (gas["delta"] * 1e3, gas["formula"] * 1e3))
    print("  h %.4f m/s, flux J %.3e mol/(m2 s), growth %.2f nm/min"
          % (gas["h"], gas["J"], growth(gas["J"])))
print("Fixed speed, 760 to 76 Torr: delta x %.3f, J x %.3f"
      % (delta_ratio_fixed, J_ratio_fixed))
print("Surface: reaction probability %.2f, k %.3f m/s" % (sticking, k_surface))
print("Finite k relative to instant reaction:")
for P_torr, ratio, local, mean, wall in finite:
    print("  %.1f Torr: h/k %.4f, local J %.4f, plate mean J %.4f, c_wall/c %.4f"
          % (P_torr, ratio, local, mean, wall))

# Sizes of neglected effects
T_cold, prandtl, soret = 300.0, 0.7, 0.3
displacement = 1.721 * x / np.sqrt(high["Re"])
blockage = 2 * displacement / height + 2 * displacement / width
print("Neglected effects:")
for name, gas in (("760 Torr", high), ("76 Torr", low)):
    free_path = mu / gas["P"] * np.sqrt(np.pi * R * T / (2 * M_gas))
    mach = gas["u"] / np.sqrt(1.4 * R * T / M_gas)
    heating = (T - T_cold) / (0.5 * (T + T_cold))
    rayleigh = const.g * heating * height**3 * prandtl / gas["nu"] ** 2
    mixed = const.g * heating * x / gas["u"] ** 2 / np.sqrt(gas["Re"])
    print("  %s: free path %.3f um, free path/delta %.1e, Mach %.4f"
          % (name, free_path * 1e6, free_path / gas["delta"], mach))
    print("    if gas and ceiling at %.0f K: Rayleigh %.0f, Gr/Re^2.5 %.1e"
          % (T_cold, rayleigh, mixed))
print("  core area lost to wall layers at x: %.1f %%" % (100 * blockage))
print("  finite-Re correction scale 1/sqrt(Re): %.3f" % (high["Re"] ** -0.5))
print("  cold-gas thermal diffusion, factor %.1f: relative size %.2f"
      % (soret, soret * np.log(T / T_cold)))
print("verified")
```

It prints:

```
Kinetic test, density / 4: D ratio 3.89, mu ratio 0.978
Inputs: T 900 K, molar flow 0.10 mol/s, mole fraction 1e-04
Duct 100 mm x 40 mm, x = 50 mm
mu 3.9e-05 Pa s, D at 760 Torr 0.60 cm2/s
Carrier molar mass 0.0280 kg/mol, GaAs lattice constant 0.565 nm
GaAs molar volume 2.715e-05 m3/mol
Blasius wall shear f''(0) = 0.3321
Wall gradient g(Sc): full 0.4005, 0.332 Sc^(1/3) 0.3974
760 Torr: c 13.541 mol/m3, u 1.846 m/s
  nu 1.029 cm2/s, D 0.600 cm2/s
  Re 897.4, Sc 1.714, c*D 8.124e-04 mol/(m s)
  transit time x/u 27.08 ms, sqrt(D x/u) 1.275 mm
  delta: marched 4.178 mm, formula 4.167 mm
  h 0.0144 m/s, flux J 1.945e-05 mol/(m2 s), growth 31.68 nm/min
76 Torr: c 1.354 mol/m3, u 18.463 m/s
  nu 10.286 cm2/s, D 6.000 cm2/s
  Re 897.4, Sc 1.714, c*D 8.124e-04 mol/(m s)
  transit time x/u 2.71 ms, sqrt(D x/u) 1.275 mm
  delta: marched 4.178 mm, formula 4.167 mm
  h 0.1436 m/s, flux J 1.945e-05 mol/(m2 s), growth 31.68 nm/min
Fixed speed, 760 to 76 Torr: delta x 3.164, J x 0.316
Surface: reaction probability 0.01, k 1.019 m/s
Finite k relative to instant reaction:
  760.0 Torr: h/k 0.0141, local J 0.9994, plate mean J 0.9686, c_wall/c 0.0141
  76.0 Torr: h/k 0.1410, local J 0.9492, plate mean J 0.7748, c_wall/c 0.1338
  7.6 Torr: h/k 1.4100, local J 0.4583, plate mean J 0.2612, c_wall/c 0.6462
Neglected effects:
  760 Torr: free path 0.249 um, free path/delta 6.0e-05, Mach 0.0030
    if gas and ceiling at 300 K: Rayleigh 41521, Gr/Re^2.5 4.8e-03
  76 Torr: free path 2.494 um, free path/delta 6.0e-04, Mach 0.0302
    if gas and ceiling at 300 K: Rayleigh 415, Gr/Re^2.5 4.8e-05
  core area lost to wall layers at x: 20.1 %
  finite-Re correction scale 1/sqrt(Re): 0.033
  cold-gas thermal diffusion, factor 0.3: relative size 0.33
verified
```
